# Electrostatic potential step across a neutral 90 degree ferroelectric wall: a program that tests the result

```python
"""Potential step of a neutral 90 degree ferroelectric wall.

Result under test: with wall normal s, tangent r, far polarization
(P_r, P_s) = (-p, p) -> (+p, p), and excess d = P_s - p inside the wall,
    step = phi(+inf) - phi(-inf) = integral(d ds) / eps_b,
with zero net charge, and for small d
    step = 4 B p^3 L / (1 + 4 eps_b C p^2),   L = sqrt(G_r/A)/p.
A, B, C: coefficients of w = A u^2/2 + B u v + C v^2/2 with
u = P_r^2 - p^2, v = P_s^2 - p^2 (Landau energy plus elastic clamping).
eps_b: background permittivity; G_r, G_s: gradient coefficients.
SI units inside; material parameters are rough, in the regime of PbTiO3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve

eps0, q_e, k_B = const.epsilon_0, const.e, const.k
nm = 1e-9

# Rough input parameters
P0 = 0.75                      # spontaneous polarization, C/m^2
chi_long, chi_trans = 70.0, 120.0   # stress-free lattice susceptibilities
eps_b = 7.0 * eps0
Q11, Q12, Q44 = 0.09, -0.026, 0.068     # electrostriction, m^4/C^2
s11, s12, s44 = 8e-12, -2.5e-12, 9e-12  # compliances, 1/Pa
G_r, G_s = 1e-10, 2e-10                # J m^3/C^2
lattice_a = 0.40 * nm
temperature = 300.0
gap_eV = 3.0
carrier_density = 1e23                # 1/m^3
flexo_voltage = 3.0                   # V
p = P0 / np.sqrt(2)

# Landau coefficients and their form in wall axes
b = 1 / (8 * P0**2 * eps0 * chi_long)
k = 1 / (2 * P0**2 * eps0 * chi_trans)
free_coef = (2*b + k/2, 2*b - k/2, 2*b + k/2)

# Elastic clamping of e_rr and e_zz
q_u = np.array([(Q11 + Q12)/2 + Q44/4, Q12])
q_v = np.array([(Q11 + Q12)/2 - Q44/4, Q12])
S_block = np.array([[(s11 + s12)/2 + s44/4, s12], [s12, s11]])
stiff = np.linalg.inv(S_block)
A = free_coef[0] + q_u @ stiff @ q_u
B = free_coef[1] + q_u @ stiff @ q_v
C = free_coef[2] + q_v @ stiff @ q_v
coef = (A, B, C)


def landau(px, py):
    return b * (px**2 + py**2 - P0**2)**2 + k * px**2 * py**2


# Independent full elasticity: rotated stiffness tensor, free strains removed
compl = np.full((3, 3), s12) + np.eye(3) * (s11 - s12)
c3 = np.linalg.inv(compl)
c11, c12, c44 = c3[0, 0], c3[0, 1], 1 / s44
I3 = np.eye(3)
C4 = (c12 * np.einsum('ij,kl->ijkl', I3, I3)
      + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
               + np.einsum('il,jk->ijkl', I3, I3))
      + (c11 - c12 - 2*c44) * np.einsum('im,jm,km,lm->ijkl', I3, I3, I3, I3))
Rot = np.array([[1, -1, 0], [1, 1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
C4 = np.einsum('ai,bj,ck,dl,ijkl->abcd', Rot, Rot, Rot, Rot, C4)
pairs = [(0, 0), (2, 2), (0, 2), (1, 1), (0, 1), (1, 2)]
wt = np.array([1 if i == j else np.sqrt(2) for i, j in pairs])
C6 = np.array([[C4[i, j, m, n] for m, n in pairs] for i, j in pairs])
C6 = C6 * np.outer(wt, wt)
schur = C6[:3, :3] - C6[:3, 3:] @ np.linalg.solve(C6[3:, 3:], C6[3:, :3])


def fixed_strain(pr, ps):
    """Spontaneous strain components rr, zz, rz from the cubic tensor."""
    px, py = (ps + pr)/np.sqrt(2), (ps - pr)/np.sqrt(2)
    e = np.array([[Q11*px**2 + Q12*py**2, Q44*px*py/2, 0],
                  [Q44*px*py/2, Q12*px**2 + Q11*py**2, 0],
                  [0, 0, Q12*(px**2 + py**2)]])
    e = Rot @ e @ Rot.T
    return np.array([e[0, 0], e[2, 2], np.sqrt(2)*e[0, 2]])


far_strain = fixed_strain(p, p)
assert np.allclose(far_strain, fixed_strain(-p, p), atol=1e-14)


def full_energy(pr, ps):
    mismatch = far_strain - fixed_strain(pr, ps)
    return (landau((ps + pr)/np.sqrt(2), (ps - pr)/np.sqrt(2))
            + 0.5 * mismatch @ schur @ mismatch)


# Test: Landau curvatures reproduce the chosen susceptibilities
t = 1e-3
curv_l = (landau(P0+t, 0) - 2*landau(P0, 0) + landau(P0-t, 0)) / t**2
curv_t = (landau(P0, t) - 2*landau(P0, 0) + landau(P0, -t)) / t**2
assert abs(curv_l * eps0 * chi_long - 1) < 1e-4
assert abs(curv_t * eps0 * chi_trans - 1) < 1e-4

# Test: reduced quartic form equals the full elastic elimination
rng = np.random.default_rng(1)
for pr, ps in rng.uniform(-0.8, 0.8, (20, 2)):
    u, v = pr**2 - p**2, ps**2 - p**2
    reduced = A*u*u/2 + B*u*v + C*v*v/2
    assert abs(reduced - full_energy(pr, ps)) < 1e-9 * A * p**4


def solve_wall(cf=coef, eps=eps_b, gs=G_s, h=0.01*nm, half=6*nm,
               gamma=0.0, field=0.0, between=False, pw=p):
    """Newton solution on half the wall (P_r odd, P_s even).

    Returns s, P_r, d and weights for integration over the whole wall.
    gamma adds gamma*(P^2 - far P^2)^3; field shifts the constant D by
    eps*field; between puts the wall centre between two grid planes.
    """
    a_, b_, c_ = cf
    n = int(round(half / h)) + 1
    s = (np.arange(n) + (0.5 if between else 0.0)) * h
    lap = diags([np.ones(n-1), -2*np.ones(n), np.ones(n-1)],
                [-1, 0, 1]).tolil()
    lap[n-1, n-1] = -1
    lap_r, lap_s = lap.copy(), lap.copy()
    if between:
        lap_r[0, 0], lap_s[0, 0] = -3, -1
    else:
        lap_r[0, 1], lap_s[0, 1] = 0, 2
    lap_r, lap_s = lap_r.tocsr() * (G_r/h**2), lap_s.tocsr() * (gs/h**2)
    weights = np.full(n, 2*h)
    if not between:
        weights[0] = h
    pr = pw * np.tanh(s * pw * np.sqrt(a_/G_r))
    d = np.zeros(n)
    for _ in range(60):
        ps = pw + d
        u, v = pr**2 - pw**2, 2*pw*d + d*d
        x = u + v
        gr, gv = a_*u + b_*v + 3*gamma*x*x, b_*u + c_*v + 3*gamma*x*x
        res = np.concatenate([lap_r @ pr - 2*pr*gr,
                              lap_s @ d - 2*ps*gv - d/eps + field])
        w_rr = 2*gr + 4*pr**2*(a_ + 6*gamma*x)
        w_rs = 4*pr*ps*(b_ + 6*gamma*x)
        w_ss = 2*gv + 4*ps**2*(c_ + 6*gamma*x) + 1/eps
        jac = bmat([[lap_r - diags(w_rr), -diags(w_rs)],
                    [-diags(w_rs), lap_s - diags(w_ss)]], format='csc')
        delta = spsolve(jac, -res)
        pr, d = pr + delta[:n], d + delta[n:]
        if np.max(np.abs(delta)) < 1e-11:
            return s, pr, d, weights
    raise AssertionError("Newton iteration did not converge")


def wall_step(**kw):
    """Potential step, extrapolated to zero grid spacing."""
    eps = kw.get('eps', eps_b)
    vals = []
    for h in (0.01*nm, 0.005*nm):
        _, _, d, wts = solve_wall(h=h, **kw)
        vals.append(wts @ d / eps)
    return (4*vals[1] - vals[0]) / 3


# Closed forms
L = np.sqrt(G_r/A) / p
step_limit = 4*B*p**3*L
step_closed = step_limit / (1 + 4*eps_b*C*p**2)
slope = p**2 * (4*B/3 + 2*B**2/A - 4*C)
step_num = wall_step()
assert abs(step_closed/step_num - 1) < 0.03

# Test: finite small-eps limit and its first correction
eps_small = eps_b / 20
slope_num = (wall_step(eps=eps_small)/step_limit - 1) / eps_small
assert abs(slope_num/slope - 1) < 0.03

# Detailed profile; charge, Poisson integration and dipole moment
s, pr, d, wts = solve_wall(h=0.005*nm)
grid_step = wts @ d / eps_b
assert np.max(np.abs(pr - p*np.tanh(s/L))) < 0.02*p
s_full = np.concatenate([-s[:0:-1], s])
d_full = np.concatenate([d[:0:-1], d])
rho = -np.gradient(d_full, s_full)
E_field = cumulative_trapezoid(rho, s_full, initial=0) / eps_b
phi = -cumulative_trapezoid(E_field, s_full, initial=0)
net_charge = trapezoid(rho, s_full)
lobe_charge = trapezoid(np.abs(rho), s_full) / 2
dipole = trapezoid(s_full*rho, s_full)
assert abs(net_charge) < 1e-6*lobe_charge
assert abs(phi[-1]/grid_step - 1) < 1e-3
assert abs(dipole/eps_b/grid_step - 1) < 1e-3

# Test: exact identity and first integral with the unreduced energy
t = 1e-4
force = np.array([(full_energy(a, p+c+t) - full_energy(a, p+c-t))/(2*t)
                  for a, c in zip(pr, d)])
step_identity = -(wts @ force)
assert abs(step_identity/grid_step - 1) < 1e-4
w_line = np.array([full_energy(a, p+c) for a, c in zip(pr, d)])
kinetic = (G_r*np.gradient(pr, s)**2 + G_s*np.gradient(d, s)**2)/2
imbalance = kinetic - w_line - d**2/(2*eps_b)
assert np.max(np.abs(imbalance[1:-1])) < 2e-3*np.max(w_line)

# Test: sign follows B; G_s changes the shape but hardly the integral
step_negative_B = wall_step(cf=(A, -B, C))
assert step_negative_B < 0 < step_num
step_stiff = wall_step(gs=3*G_s)
peak_stiff = np.max(solve_wall(gs=3*G_s, h=0.005*nm)[2])
assert abs(step_stiff/step_num - 1) < 0.005
assert peak_stiff < 0.95*np.max(d)

# Test: short-circuited array of equally spaced walls, mean field zero
array_h, array_half = 0.02*nm, 25*nm


def mean_field(field):
    _, _, dd, ww = solve_wall(h=array_h, half=array_half, field=field)
    return field - (ww @ dd)/np.sum(ww)/eps_b


field_root = brentq(mean_field, 0.0, 3e8, xtol=1.0)
_, _, d_arr, w_arr = solve_wall(h=array_h, half=array_half, field=field_root)
spacing = np.sum(w_arr)
domain_field = field_root - d_arr[-1]/eps_b
assert abs(domain_field*spacing/step_num - 1) < 0.05

# Neglected effects and sensitivity
step_free = wall_step(cf=free_coef)
step_double_eps = wall_step(eps=2*eps_b)
step_sextic = wall_step(gamma=b/(3*P0**2))
step_warm = wall_step(pw=0.9*p)
plane = lattice_a/np.sqrt(2)
lattice_steps = []
for between in (False, True):
    _, _, dl, wl = solve_wall(h=plane, between=between)
    lattice_steps.append(wl @ dl / eps_b)
pr_full = np.concatenate([-pr[:0:-1], pr])
naive_step = trapezoid(np.sqrt(np.maximum(P0**2 - pr_full**2, 0)) - p,
                       s_full) / eps_b
u, v = pr**2 - p**2, (p + d)**2 - p**2
stress = -(np.outer(u, q_u) + np.outer(v, q_v)) @ stiff
# Lower bound to the local stiffness against P_z (shear clamping only adds)
bloch = 4*b*(u+v) + 2*k*(u+v+P0**2) - 2*stress @ np.array([Q12, Q11])
assert np.min(bloch) > 0
e_ss = ((Q11+Q12)/2*(u+v) + Q44/4*(v-u)
        + stress @ np.array([(s11+s12)/2 - s44/4, s12]))
eps_static = eps_b + eps0*(chi_long + chi_trans)/2
debye = np.sqrt(eps_static*k_B*temperature/(q_e**2*carrier_density))


def show(label, value, unit, fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Rough inputs, regime of lead titanate at room temperature")
show("Spontaneous polarization P0", P0*100, "uC/cm2")
show("Longitudinal lattice susceptibility", chi_long, "")
show("Transverse lattice susceptibility", chi_trans, "")
show("Background relative permittivity", eps_b/eps0, "")
print("Electrostriction Q11, Q12, Q44:", Q11, Q12, Q44, "m4/C2")
print("Compliances s11, s12, s44:", s11*1e12, s12*1e12, s44*1e12, "1/TPa")
print("Gradient coefficients G_r, G_s:", G_r, G_s, "J m3/C2")
print("Results")
show("Far normal polarization p", p*100, "uC/cm2")
show("Landau b", b/1e8, "1e8 J m5/C4")
show("Landau k", k/1e8, "1e8 J m5/C4")
show("A=C without clamping", free_coef[0]/1e8, "1e8 J m5/C4")
show("B without clamping", free_coef[1]/1e8, "1e8 J m5/C4")
show("A with clamping", A/1e8, "1e8 J m5/C4")
show("B with clamping", B/1e8, "1e8 J m5/C4")
show("C with clamping", C/1e8, "1e8 J m5/C4")
show("Wall half-width L", L/nm, "nm")
show("Peak polarization excess", np.max(d)*100, "uC/cm2")
show("Charge of one lobe", lobe_charge*100, "uC/cm2")
show("Net charge / lobe charge", net_charge/lobe_charge, "", '.1e')
show("Integrated excess", eps_b*step_num*100/nm, "uC/cm2 nm")
show("Peak wall field magnitude", np.max(d)/eps_b/1e8, "MV/cm")
show("Step, small-eps limit", step_limit, "V")
show("Denominator 1+4 eps_b C p^2", 1+4*eps_b*C*p**2, "")
show("Step, closed form", step_closed, "V")
show("Step, nonlinear solution", step_num, "V")
show("Step, double charge integration", phi[-1], "V")
show("Step, exact force identity", step_identity, "V")
show("First correction eps_b*slope, formula", eps_b*slope, "")
show("First correction eps_b*slope, numerical", eps_b*slope_num, "")
show("Step with B reversed", step_negative_B, "V")
show("Step with G_s tripled", step_stiff, "V")
show("Peak excess with G_s tripled", peak_stiff*100, "uC/cm2")
show("Wrong step from constant-length rotation", naive_step, "V")
show("Array wall spacing", spacing/nm, "nm")
show("Array domain field, solved", domain_field/1e8, "MV/cm")
show("Array domain field, step/spacing", step_num/spacing/1e8, "MV/cm")
print("Sensitivity and neglected effects")
show("Step without elastic clamping", step_free, "V")
show("Step with eps_b doubled", step_double_eps, "V")
show("Step with tricritical sixth-order term", step_sextic, "V")
show("Step with P0 lowered by 10 percent at fixed A, B, C", step_warm, "V")
show("Lattice plane spacing", plane/nm, "nm")
show("Lattice step, centre on plane", lattice_steps[0], "V")
show("Lattice step, centre between planes", lattice_steps[1], "V")
show("Normal strain change at centre", e_ss[0]*100, "percent")
show("Rough flexocoupling voltage", flexo_voltage, "V")
show("Flexo potential bump scale, normal strain only (omitted shear part is larger)", abs(flexo_voltage*e_ss[0]), "V")
show("Least P_z stiffness / far value, both without shear clamping", np.min(bloch)/bloch[-1], "")
show("Assumed carrier density", carrier_density/1e6, "1/cm3")
show("Screening length", debye/nm, "nm")
show("Temperature", temperature, "K")
show("Step energy / thermal energy", q_e*step_num/(k_B*temperature), "")
show("Rough band gap", gap_eV, "eV")
show("Open-circuit walls to reach the gap", gap_eV/step_num, "")
print("PASS")
```

Output:

```
Rough inputs, regime of lead titanate at room temperature
Spontaneous polarization P0: 75 uC/cm2
Longitudinal lattice susceptibility: 70
Transverse lattice susceptibility: 120
Background relative permittivity: 7
Electrostriction Q11, Q12, Q44: 0.09 -0.026 0.068 m4/C2
Compliances s11, s12, s44: 8.0 -2.5 9.0 1/TPa
Gradient coefficients G_r, G_s: 1e-10 2e-10 J m3/C2
Results
Far normal polarization p: 53.03 uC/cm2
Landau b: 3.585 1e8 J m5/C4
Landau k: 8.366 1e8 J m5/C4
A=C without clamping: 11.35 1e8 J m5/C4
B without clamping: 2.988 1e8 J m5/C4
A with clamping: 16.16 1e8 J m5/C4
B with clamping: 4.499 1e8 J m5/C4
C with clamping: 12.31 1e8 J m5/C4
Wall half-width L: 0.4691 nm
Peak polarization excess: 0.7146 uC/cm2
Charge of one lobe: 0.7145 uC/cm2
Net charge / lobe charge: -1.2e-16
Integrated excess: 0.7278 uC/cm2 nm
Peak wall field magnitude: 1.153 MV/cm
Step, small-eps limit: 0.1259 V
Denominator 1+4 eps_b C p^2: 1.086
Step, closed form: 0.116 V
Step, nonlinear solution: 0.1174 V
Step, double charge integration: 0.1174 V
Step, exact force identity: 0.1174 V
First correction eps_b*slope, formula: -0.07102
First correction eps_b*slope, numerical: -0.07084
Step with B reversed: -0.1155 V
Step with G_s tripled: 0.1174 V
Peak excess with G_s tripled: 0.6419 uC/cm2
Wrong step from constant-length rotation: 3.538 V
Array wall spacing: 50.02 nm
Array domain field, solved: 0.02351 MV/cm
Array domain field, step/spacing: 0.02347 MV/cm
Sensitivity and neglected effects
Step without elastic clamping: 0.09321 V
Step with eps_b doubled: 0.1098 V
Step with tricritical sixth-order term: 0.08914 V
Step with P0 lowered by 10 percent at fixed A, B, C: 0.09636 V
Lattice plane spacing: 0.2828 nm
Lattice step, centre on plane: 0.1149 V
Lattice step, centre between planes: 0.1148 V
Normal strain change at centre: -0.2385 percent
Rough flexocoupling voltage: 3 V
Flexo potential bump scale, normal strain only (omitted shear part is larger): 0.007154 V
Least P_z stiffness / far value, both without shear clamping: 0.2544
Assumed carrier density: 1e+17 1/cm3
Screening length: 38.17 nm
Temperature: 300 K
Step energy / thermal energy: 4.542
Rough band gap: 3 eV
Open-circuit walls to reach the gap: 25.55
PASS
```
